The strain-free assumption in InGaN/GaN band offsets

Take an InₓGa₁₋ₓN well between thick, unstrained GaN barriers, with flat bands. Only the Γ conduction edge and one valence edge, taken to stay uppermost, are followed. Offsets count as positive when the well confines the carrier.

1. Where the assumption enters

On a common energy scale the alloy edges are written

Ev(x) = Ev(0) + V·x + bv·x(1−x)
Ec(x) = Ec(0) − C·x − bc·x(1−x)

Here V and C are the offsets at x = 1. Subtracting gives the gap bowing b = bv + bc, and the offsets are

ΔEv = V·x + bv·x(1−x)
ΔEc = C·x + bc·x(1−x) = ΔEg − ΔEv

These edges belong to an alloy with its own lattice constant. A well grown coherently on GaN has the in-plane lattice constant of GaN instead.

2. The first correction

Let growth run along c, and let the free alloy have the in-plane lattice constant a(x) = a(0)(1 + ηx). To first order in ηx, the in-plane strain is ε = −ηx (compression). No stress acts along c, so 2·C13·ε + C33·εz = 0 and

εz = −2rε, with r = C13/C33.

Let each edge move linearly with strain: δEc = cz·εz + 2ct·ε and δEv = vz·εz + 2vt·ε. Inserting the strains gives

δEc = sc·x, sc = 2η(r·cz − ct)
δEv = sv·x, sv = 2η(r·vz − vt)

The strained offsets are therefore

ΔEc' = ΔEc − sc·x
ΔEv' = ΔEv + sv·x

The correction is linear in x, so it leaves bv and bc unchanged. If strained data are fitted with strain-free end points, however, it appears as false bowing:

bc' = bc − sc/(1−x)
bv' = bv + sv/(1−x)

3. Size at x = 0.15

Compiled values for GaN are a gap of 3.44 eV (300 K, Wing 2021) and C33 = 398 GPa (Oses 2018), the latter also used for the well. All other parameters are assumed, so the results are the model's:

- gap at x = 1: 0.7 eV; V = 0.6 eV
- bv = 0.4 eV; bc = 1.0 eV
- η = 0.11; C13 = 100 GPa
- cz = −8 eV; ct = −7 eV; vz = 4 eV; vt = 0.5 eV

Offset | strain-free | strained
ΔEc | 0.449 eV | 0.284 eV
ΔEv | 0.141 eV | 0.158 eV

Strain removes 37 % of the electron offset and deepens the hole well by 17 meV. The fitted gap bowing falls from 1.4 eV to 0.24 eV. Its conduction part becomes −0.29 eV, with the wrong sign.

4. Consequence for the line-up

Before confinement energies are added, and without electron–hole attraction, the two candidate emission energies are

both carriers in the well: Eg(GaN) − ΔEc' − ΔEv'
electron in GaN, hole in the well: Eg(GaN) − ΔEv'

They differ by ΔEc', so the band edges cross from type I to type II where ΔEc' = 0. Since

ΔEc'/x = C − sc + bc(1−x),

and C = 2.14 eV exceeds sc = 1.10 eV, the model has no crossing for 0 < x ≤ 1. ΔEv' is positive too, so the edges stay type I.

In a line-up that is type II, the emission energy, less confinement, yields ΔEv'. Subtract sv·x from that reading to recover the strain-free ΔEv.